## Direct and oxygen-mediated hopping in an Sn–O–Sn linkage at 130°

**Lecturer:** Here is an Sn–O–Sn linkage from a model of amorphous SnO₂. The two Sn–O bonds have equal length and the angle at the oxygen is 130°. The basis has one s orbital on each tin and three p orbitals on the oxygen. The five levels below are made for this exercise and rounded, in the form in which a calculation on such a linkage would yield them. Their common energy zero is arbitrary.

| Level | Exchange of the two tins | Energy (eV) |
|---|---|---|
| upper even | even | 5.50 |
| lower even | even | 1.55 |
| upper odd | odd | 7.16 |
| lower odd | odd | 0.59 |
| p orbital normal to the Sn–O–Sn plane | nonbonding | 2.00 |

Each energy has an independent standard uncertainty $\sigma$ of 0.01 eV. How much of the hopping between the tins is direct, and how much goes through the oxygen?

**Student:** An s orbital is round, and a full set of three p orbitals is round too. So neither path can depend on the angle.

**Lecturer:** Let's test that. Take the basis as orthonormal, with on-site energies $E_s$ and $E_p$; the surrounding network enters through these energies. The direct element $t_{ss}=\langle s_1|H|s_2\rangle$ is a two-centre element between round orbitals, so it depends on the Sn–Sn distance $R$ and has no angular factor.

For the oxygen, let $\mathbf u_1$ and $\mathbf u_2$ be unit vectors from the oxygen to the tins. Let $V$ be the element between a tin s orbital and the p orbital whose positive lobe points at that tin. A p orbital transforms as a vector, so the coupling of tin $i$ to $p_x,p_y,p_z$ is $V\mathbf u_i$. With s amplitudes $c_1,c_2$ and p amplitudes collected in a vector $\mathbf b$, the Schrödinger equation reads

$$(E-E_p)\,\mathbf b=V(\mathbf u_1c_1+\mathbf u_2c_2),$$
$$(E-E_s)\,c_1=t_{ss}c_2+V\,\mathbf u_1\cdot\mathbf b,$$

and the same with 1 and 2 exchanged. For $E\neq E_p$, solve the first line for $\mathbf b$ and insert it in the second:

$$(E-E_s)\,c_1=\frac{V^2}{E-E_p}\,c_1+\left[t_{ss}+\frac{V^2\,\mathbf u_1\cdot\mathbf u_2}{E-E_p}\right]c_2 .$$

Since $\mathbf u_1\cdot\mathbf u_2=\cos\theta$, the bracket is

$$t_{\rm eff}(E)=t_{ss}(R)+\frac{V^2\cos\theta}{E-E_p}.$$

**Student:** And my round p shell?

**Lecturer:** Its symmetry shows up in two places. The shift of each tin's own energy, $V^2/(E-E_p)$, is free of the angle. And rotating both tins together about the oxygen leaves $\mathbf u_1\cdot\mathbf u_2$ unchanged. Bending the linkage is a different operation: it changes the angle between the two vectors.

**Student:** Then I'd compute the hopping at two angles with the same bond length. Whatever changes is the mediated part.

**Lecturer:** What happens to $R$ when you bend at fixed bond length $\ell$?

**Student:** $R=2\ell\sin(\theta/2)$. It changes as well.

**Lecturer:** So at fixed $E$ and $\ell$, with $V$ a function of $\ell$,

$$\frac{dt_{\rm eff}}{d\theta}=\ell\cos\frac{\theta}{2}\,\frac{dt_{ss}}{dR}-\frac{V^2\sin\theta}{E-E_p}.$$

The direct part has no angular factor, yet it responds to bending through $R$. Your two-angle difference mixes both terms unless $t_{ss}(R)$ is known. The levels at one angle avoid this.

### From levels to parameters

**Student:** Five levels from one geometry? I see one hopping and one splitting.

**Lecturer:** Use the symmetry. Measure energies from the oxygen level: $\varepsilon=E-E_p$ and $\Delta=E_s-E_p$. The p orbital normal to the plane couples to neither tin, so its level is $E_p$ itself. For the even states put $c_1=c_2$, for the odd states $c_1=-c_2$, and multiply by $\varepsilon$:

$$\text{even:}\quad \varepsilon^2-(\Delta+t_{ss})\,\varepsilon-V^2(1+\cos\theta)=0,$$
$$\text{odd:}\quad \varepsilon^2-(\Delta-t_{ss})\,\varepsilon-V^2(1-\cos\theta)=0.$$

Call the even roots $x_1>x_2$ and the odd roots $y_1>y_2$. What do their sums and products say?

**Student:** The sums are $x_1+x_2=\Delta+t_{ss}$ and $y_1+y_2=\Delta-t_{ss}$. The products are $x_1x_2=-V^2(1+\cos\theta)$ and $y_1y_2=-V^2(1-\cos\theta)$. So

$$\Delta=\frac{x_1+x_2+y_1+y_2}{2},\qquad t_{ss}=\frac{x_1+x_2-y_1-y_2}{2},$$
$$V^2=-\frac{x_1x_2+y_1y_2}{2},\qquad \cos\theta=\frac{x_1x_2-y_1y_2}{x_1x_2+y_1y_2}.$$

**Lecturer:** The direct path sits in the sums and the oxygen path in the products. Now subtract the nonbonding level from the other four.

**Student:** I get $x_1$ = 3.50 eV, $x_2$ = -0.45 eV, $y_1$ = 5.16 eV and $y_2$ = -1.41 eV. But I'd rather drop $t_{ss}$. The oxygen is in between, so surely it does all the work.

**Lecturer:** With $t_{ss}=0$ the two sums would be equal. Are they?

**Student:** The even sum is 3.05 eV and the odd sum is 3.75 eV. Fine, it stays. Then $t_{ss}$ = -0.350 eV, $\Delta$ = 3.400 eV and $|V|$ = 2.104 eV. The sign of $V$ is lost because the levels contain $V^2$.

But I have four numbers and four unknowns. That fit proves nothing.

**Lecturer:** The fit by itself doesn't. However, one of the four unknowns is the angle, and the structure gives that independently.

**Student:** The levels give $\theta$ = 130.1°, against 130° from the structure. Whether that counts as agreement depends on the error.

### How the errors carry through

**Lecturer:** Then derive it. Are the errors of $x_1,x_2,y_1,y_2$ independent?

**Student:** The table says so.

**Lecturer:** The table says it of the five energies. You subtracted the same nonbonding level from four of them.

**Student:** So an error in that level moves all four together. For a result $f(x_1,x_2,y_1,y_2)$ with partial derivatives $g_i$, the derivative with respect to the nonbonding energy is $-\sum_i g_i$. To first order,

$$\sigma_f^2=\sigma^2\left[\sum_i g_i^2+\Big(\sum_i g_i\Big)^2\right].$$

For $t_{ss}$ the derivatives are $\tfrac12,\tfrac12,-\tfrac12,-\tfrac12$. They sum to zero, so $\sigma_t=\sigma$. For $\Delta$ all four are $\tfrac12$, so $\sigma_\Delta=\sqrt5\,\sigma$.

**Lecturer:** The reference error cancels in the direct hopping and adds up in $\Delta$. Now $V$.

**Student:** The derivatives of $V^2$ are $-x_2/2,\,-x_1/2,\,-y_2/2,\,-y_1/2$, and their sum is $-\Delta$. With $\sigma_V=\sigma_{V^2}/(2|V|)$,

$$\sigma_V=\frac{\sigma}{2|V|}\sqrt{\frac{x_1^2+x_2^2+y_1^2+y_2^2}{4}+\Delta^2}.$$

**Lecturer:** For the angle, write $P=x_1x_2$ and $Q=y_1y_2$. Then $\cos\theta=(P-Q)/(P+Q)$ gives

$$d(\cos\theta)=\frac{2\,(Q\,dP-P\,dQ)}{(P+Q)^2}.$$

Insert $dP=x_2dx_1+x_1dx_2$ and $dQ=y_2dy_1+y_1dy_2$, and use $|d\theta|=|d(\cos\theta)|/\sin\theta$:

$$\sigma_\theta=\frac{2\sigma}{(P+Q)^2\sin\theta}\sqrt{Q^2(x_1^2+x_2^2)+P^2(y_1^2+y_2^2)+\big[Q(x_1+x_2)-P(y_1+y_2)\big]^2}.$$

**Student:** That is 0.6°. The two angles differ by less than one standard uncertainty, so the data are consistent with the cosine.

### The two parts of the hopping

**Student:** Now the hopping itself. The upper levels split by $2t_{\rm eff}$, so $t_{\rm eff}=(x_1-y_1)/2$, which is -0.830 eV. Done.

**Lecturer:** At which energy?

**Student:** Does it matter?

**Lecturer:** The effective Hamiltonian contains $E$. At $\varepsilon=x_1$ it has $x_1$ as an eigenvalue, but $y_1$ belongs to the effective Hamiltonian at $\varepsilon=y_1$. Evaluate the odd polynomial at $x_1$ and subtract the even one, which is zero there:

$$(x_1-y_1)(x_1-y_2)=2t_{ss}x_1+2V^2\cos\theta=2x_1\,t_{\rm eff}(x_1).$$

Hence

$$t_{\rm eff}(x_1)=\frac{x_1-y_1}{2}\left(1-\frac{y_2}{x_1}\right).$$

**Student:** Since $y_2$ is negative and $x_1$ positive, the factor exceeds one. Half the splitting underestimates the size of the hopping at that energy.

**Lecturer:** Yes. Now separate the parts at $\varepsilon=x_1$. The mediated one is

$$m=\frac{V^2\cos\theta}{x_1}=\frac{y_1y_2-x_1x_2}{2x_1}.$$

**Student:** Then I'll add the errors of $t_{ss}$ and $m$ in quadrature.

**Lecturer:** Both come from the same levels. Set $r_1=y_1/x_1$ and $r_2=y_2/x_1$. The derivatives of $m$ with respect to $x_1,x_2,y_1,y_2$ are $\tfrac12(-r_1r_2,\,-1,\,r_2,\,r_1)$, with sum $-\tfrac12(1-r_1)(1-r_2)$. So

$$\sigma_m^2=\frac{\sigma^2}{4}\left[(1+r_1^2)(1+r_2^2)+(1-r_1)^2(1-r_2)^2\right].$$

For the covariance, multiply the derivatives of $t_{ss}$ and $m$ pairwise and add. The reference level contributes nothing, because the derivatives of $t_{ss}$ sum to zero:

$$\mathrm{cov}(t_{ss},m)=-\frac{\sigma^2}{4}(1+r_1)(1+r_2),$$
$$\sigma_{\rm eff}^2=\sigma_t^2+\sigma_m^2+2\,\mathrm{cov}(t_{ss},m).$$

**Student:** Here $1+r_1$ and $1+r_2$ are both positive, so the covariance is negative. The total is known better than my quadrature sum would say. Here is the full list:

| Quantity | Inferred value | Standard uncertainty |
|---|---|---|
| $\Delta=E_s-E_p$ (eV) | 3.400 | 0.022 |
| $\lvert V\rvert$ (eV) | 2.104 | 0.011 |
| $\theta$ (degrees) | 130.1 | 0.6 |
| direct part $t_{ss}$ (eV) | -0.350 | 0.010 |
| mediated part $m$ at $x_1$ (eV) | -0.814 | 0.010 |
| $t_{\rm eff}$ at $x_1$ (eV) | -1.164 | 0.011 |

**Lecturer:** Read the signs.

**Student:** Both parts are negative, so they reinforce each other and lower the even combination. The mediated part is the larger one. Its sign comes from $\cos\theta<0$ with $E>E_p$. At a right angle it would vanish and leave $t_{ss}$ at the new distance $R$. Below a right angle, at $E>E_p$, it would turn positive and oppose a negative $t_{ss}$.